# Examination question: special points on Γ-centred grids

Hartree atomic units are used (bohr, hartree). A crystal has primitive vectors $\mathbf a_i$ and reciprocal vectors $\mathbf b_j$ with $\mathbf a_i\cdot\mathbf b_j=2\pi\delta_{ij}$. The integer combinations $\mathbf G$ of the $\mathbf b_j$ form the reciprocal lattice $\Lambda^*$. Since $e^{i\mathbf G\cdot\mathbf R}=1$ for every lattice vector $\mathbf R$, the points $\mathbf k$ and $\mathbf k+\mathbf G$ carry the same Bloch phases and count as equivalent. The Γ-centred grid $N_1\times N_2\times N_3$ is the set $\sum_i (n_i/N_i)\mathbf b_i$ with $0\le n_i<N_i$, and it contains $\mathbf k$ if one of its points is equivalent to $\mathbf k$. The first zone is the region where $\mathbf k\cdot\mathbf G\le G^2/2$ for all $\mathbf G$, which holds the points no closer to any $\mathbf G$ than to the origin. The star of $\mathbf k$ is the set of inequivalent points $S\mathbf k$, with $S$ in the point group of the lattice. The program and its output follow the answers.

## Part (a)

Find the condition for a grid to contain $\mathbf k$. For $N_1=N_2=N_3=N$, decide whether it depends on the primitive basis or on the member of the star.

**Answer.** Write $\mathbf k=\sum_j f_j\mathbf b_j$. The product with $\mathbf a_i$ gives $f_i=\mathbf k\cdot\mathbf a_i/2\pi$. If the grid contains $\mathbf k$, then $f_i=n_i/N_i+g_i$ with integer $g_i$, so $N_if_i=n_i+N_ig_i$ is an integer. Conversely, an integer $N_if_i$ can be divided by $N_i$ with remainder, $N_if_i=N_ig_i+n_i$ with $0\le n_i<N_i$, which has the required form. The condition is that every $N_if_i$ be an integer.

For equal $N$ and rational $f_i=p_i/q_i$ in lowest terms, $Np_i/q_i$ is an integer only if $q_i$ divides $N$, because $q_i$ shares no factor with $p_i$. All three conditions hold exactly when $m$ divides $N$, with $m=\operatorname{lcm}(q_1,q_2,q_3)$. The condition also reads $N\mathbf k\in\Lambda^*$, which mentions no basis. Each $S$ maps $\Lambda^*$ onto itself, so $NS\mathbf k=S(N\mathbf k)$ lies in $\Lambda^*$ exactly when $N\mathbf k$ does. A star is present whole or not at all.

## Part (b)

The hexagonal lattice has $\mathbf a_1=a(1,0,0)$, $\mathbf a_2=a(-\tfrac12,\tfrac{\sqrt3}{2},0)$, $\mathbf a_3=c(0,0,1)$. In the section $k_z=0$ of the zone, M is the midpoint of a side and K a corner; A, L, H are Γ, M, K displaced by $\mathbf b_3/2$. Which $N\times N\times N_z$ grids contain them, and what changes when $N_1\ne N_2$?

**Answer.** Take $\mathbf b_1=\frac{2\pi}{a}(1,\frac1{\sqrt3},0)$, $\mathbf b_2=\frac{2\pi}{a}(0,\frac2{\sqrt3},0)$, $\mathbf b_3=\frac{2\pi}{c}(0,0,1)$. Then $\mathbf a_1\cdot\mathbf b_1=2\pi$, $\mathbf a_2\cdot\mathbf b_1=2\pi(-\frac12+\frac12)=0$, $\mathbf a_1\cdot\mathbf b_2=0$ and $\mathbf a_2\cdot\mathbf b_2=2\pi$. Both in-plane vectors have $b^2=\frac43(2\pi/a)^2$, and $\mathbf b_1\cdot\mathbf b_2=\frac23(2\pi/a)^2=b^2/2$, so $|\mathbf b_1-\mathbf b_2|^2=b^2+b^2-b^2=b^2$. The six vectors $\pm\mathbf b_1,\pm\mathbf b_2,\pm(\mathbf b_1-\mathbf b_2)$ cut out a regular hexagon.

The midpoint of a side is $\mathbf b_1/2$, so M $=(\frac12,0,0)$ in fractions $f_i$. The corner shared by the sides of $\mathbf b_1$ and $\mathbf b_2$ obeys $\mathbf k\cdot\mathbf b_1=\mathbf k\cdot\mathbf b_2=b^2/2$:
$$f_1+\tfrac12f_2=\tfrac12,\qquad \tfrac12f_1+f_2=\tfrac12 .$$
Subtraction gives $f_1=f_2$, and then $\frac32f_1=\frac12$, so K $=(\frac13,\frac13,0)$. Because $|\mathbf b_1+\mathbf b_2|^2=3b^2$, $|\mathbf K|=b/\sqrt3=4\pi/3a$. The next in-plane vectors have length $\sqrt3\,b$, and their planes, at distance $\sqrt3\,b/2>b/\sqrt3$, miss the hexagon. A vector with a $\mathbf b_3$ component gives a weaker condition at $k_z=0$ than its in-plane part, since $G^2$ grows and $\mathbf k\cdot\mathbf G$ does not. For $a=5$ bohr, $|\mathbf K|=0.8378$ and $|\mathbf M|=b/2=0.7255$ bohr$^{-1}$.

By (a), K needs $N/3$ to be an integer and M needs $N/2$ to be one, while $f_3=0$ leaves $N_z$ free. The points A, L, H have $f_3=\frac12$: A needs $N_z$ even, L needs $N$ and $N_z$ even, H needs $3\mid N$ and $N_z$ even. Both K and M appear when $6\mid N$.

The six corners are $\pm(\frac13,\frac13)$, $\pm(\frac23,-\frac13)$, $\pm(-\frac13,\frac23)$, which reduce modulo integers to K and $-$K. Every component has denominator 3, so for unequal divisions 3 must divide both $N_1$ and $N_2$. The star of M is $(\frac12,0)$, $(0,\frac12)$, $(\frac12,\frac12)$. All three members are present if both $N_1,N_2$ are even, one if one is even, none if both are odd. An unequal grid can therefore hold part of a star.

## Part (c)

The fcc lattice has $\mathbf a_1=\frac a2(0,1,1)$, $\mathbf a_2=\frac a2(1,0,1)$, $\mathbf a_3=\frac a2(1,1,0)$. With $\mathbf k=\frac{2\pi}{a}\boldsymbol\kappa$, the points are X $(0,1,0)$, L $(\frac12,\frac12,\frac12)$, W $(\frac12,1,0)$, K $(\frac34,\frac34,0)$, U $(\frac14,1,\frac14)$. Find $m$ for each, relate U to K, and repeat for a grid built on the conventional cubic cell.

**Answer.** From $f_i=\mathbf k\cdot\mathbf a_i/2\pi$,
$$f=\left(\frac{\kappa_y+\kappa_z}{2},\ \frac{\kappa_x+\kappa_z}{2},\ \frac{\kappa_x+\kappa_y}{2}\right).$$

| point | $f$ | $m$ |
|---|---|---|
| X | $(\frac12,0,\frac12)$ | 2 |
| L | $(\frac12,\frac12,\frac12)$ | 2 |
| W | $(\frac12,\frac14,\frac34)$ | 4 |
| K | $(\frac38,\frac38,\frac34)$ | 8 |
| U | $(\frac58,\frac14,\frac58)$ | 8 |

For W the pair sums are $1,\frac12,\frac32$, and for K they are $\frac34,\frac34,\frac32$; halving gives the entries. X and L need even $N$, W a multiple of 4, K and U a multiple of 8.

A vector lies in $\Lambda^*$ when all $f_i$ are integers. Inverting, $\kappa_x=-f_1+f_2+f_3$ and cyclically, so the $\kappa$ are integers that all have the parity of $f_1+f_2+f_3$; conversely, integers of equal parity have even pair sums. Hence $\Lambda^*$ consists of all-odd and all-even triples. This confirms K: $N\boldsymbol\kappa=(\frac{3N}4,\frac{3N}4,0)$ contains a zero, so $3N/4$ must be even. Also U $-(1,1,1)=(-\frac34,0,-\frac34)$, which follows from K by permuting axes and changing signs, operations that generate the 48-element cubic group. U and K share one star.

For the cubic cell the cell vectors are $a$ times the Cartesian unit vectors, so $f=\boldsymbol\kappa$ and $m=1,2,2,4,4$ for X, L, W, K, U. X folds onto Γ. The values in the table refer to grids on a primitive cell; on the cubic cell only L keeps its $m$.

## Part (d)

The original Monkhorst-Pack set uses fractions $u_r=(2r-N-1)/2N$, $r=1,\dots,N$. Which points of (c) does the $N\times N\times N$ set contain, and which of hexagonal K and M does the $N\times N\times1$ set contain?

**Answer.** For odd $N$, $u_r=[r-\frac{N+1}2]/N$ has $N$ consecutive integers as numerators, so the set is the Γ-centred grid (for $N=1$, $u=0$). An odd $N$ is divisible only by odd $m$, which excludes all five fcc points and M and admits hexagonal K when $3\mid N$.

For even $N$ the numerators run over odd integers, and adding an integer $g$ to $u_r$ adds the even number $2Ng$. Each $2Nf_i$ must then be odd. The argument of (a) about stars and bases does not apply to this shifted set, so every member is examined, in the primitive bases of (b) and (c). A component $f_i=0$ gives $0$ and $f_i=\pm\frac12$ gives $\pm N$, both even. Each X has two zero Cartesian components and so one $f_i=0$. Each L has pair sums $0$ or $\pm1$, so $f_i=0$ or $\pm\frac12$. Each W has the pair $(\pm1,0)$, giving $\pm\frac12$. Each K has the pair $(\pm\frac34,0)$, giving $2Nf_i=\pm3N/4$, which is odd only when $N$ is 4 times an odd number; its pair $(\pm\frac34,\pm\frac34)$ gives $0$ or $\pm3N/2$, which is then 6 times an odd number and even. U is equivalent to a member of the K star. Hexagonal M has components $0$ or $\frac12$. Hexagonal $\pm$K gives $\pm2N/3$, an integer only if $3\mid N$ and then even. In these bases only hexagonal K appears, for $N=3,9,15,\dots$ The fcc result for even $N$ depends on the basis: with $\mathbf a_1+\mathbf a_2,\mathbf a_2,\mathbf a_3$ the fractions become $(f_1+f_2,f_2,f_3)$, so W has $(\frac34,\frac14,\frac34)$, which belongs to the $N=2$ set $u=\pm\frac14$ modulo integers.

## Part (e)

A band obeys $E(\mathbf k+\mathbf G)=E(\mathbf k)$ and $E(S\mathbf k)=E(\mathbf k)$ for the full point group and is differentiable at the point considered. At which of X, L, W, K (fcc) and M, K (hexagonal) must $\nabla E$ vanish?

**Answer.** The little group of $\mathbf k_0$ holds the $S$ with $S\mathbf k_0=\mathbf k_0+\mathbf G$. For these, $E(\mathbf k_0+\mathbf q)=E(S\mathbf k_0+S\mathbf q)=E(\mathbf k_0+S\mathbf q)$. First order in $\mathbf q$ gives $\mathbf v\cdot\mathbf q=\mathbf v\cdot S\mathbf q$ for $\mathbf v=\nabla E(\mathbf k_0)$, so $\mathbf v=S^T\mathbf v$, and $S\mathbf v=\mathbf v$ because $S$ is orthogonal.

At X, L and M, $2\mathbf k_0$ is in $\Lambda^*$ ($m=2$), so inversion is in the little group and $\mathbf v=-\mathbf v=0$. At W, $y\to-y$ shifts the point by $(0,-2,0)$ and $z\to-z$ fixes it, so $v_y=v_z=0$; the operation $(x,y,z)\to(-x,z,y)$ sends W to $(-\frac12,0,1)$, a shift by the all-odd vector $(-1,-1,1)$, so $v_x=0$. At hexagonal K the rotation by $120^\circ$ moves the corner two places, to $(-\frac23,\frac13)=\mathrm K-\mathbf b_1$; it fixes no in-plane vector, and $z\to-z$ removes $v_z$.

At fcc K, each component of $S\boldsymbol\kappa$ is $\pm\frac34$ or $0$, so the $x$ and $y$ shifts are $0$, $-\frac32$ or $-\frac34$, of which only $0$ is an integer. The little group fixes K exactly and consists of the identity, $x\leftrightarrow y$, $z\to-z$ and their product. These four leave $(1,1,0)$ invariant, as they do at a general point of the line Σ from Γ to K. Symmetry does not make $E$ stationary at fcc K. At a degeneracy $E$ need not be differentiable and the argument fails.

## Part (f)

A honeycomb model has $a=5$ bohr, site energies $\pm\Delta$ on the two sublattices and nearest-neighbour hopping $-t$ along the bonds $\boldsymbol\tau$, $\boldsymbol\tau-\mathbf a_1$, $\boldsymbol\tau-\mathbf a_1-\mathbf a_2$, with $\boldsymbol\tau=(2\mathbf a_1+\mathbf a_2)/3$. Take $\Delta=t=0.1$ Ha. Find the smallest direct gap seen on an $N\times N$ Γ-centred grid.

**Answer.** With $\theta_i=\mathbf k\cdot\mathbf a_i=2\pi f_i$, the Bloch Hamiltonian is
$$H=\begin{pmatrix}\Delta&-tF\\-tF^*&-\Delta\end{pmatrix},\qquad F=e^{i\mathbf k\cdot\boldsymbol\tau}\left(1+e^{-i\theta_1}+e^{-i(\theta_1+\theta_2)}\right).$$
The secular equation $(\Delta-E)(-\Delta-E)-t^2|F|^2=0$ gives $E^2=\Delta^2+t^2|F|^2$, so the gap is $2\sqrt{\Delta^2+t^2|F|^2}$. It reaches $2\Delta$ only where $1+e^{i\alpha}+e^{i\beta}=0$, with $\alpha=\theta_1$, $\beta=\theta_1+\theta_2$ (the conjugate of the bracket). The imaginary part requires $\beta=-\alpha$ or $\beta=\alpha+\pi$ modulo $2\pi$. The real part requires $\cos\alpha+\cos\beta=-1$, which excludes the second case (its sum is $0$) and gives $\cos\alpha=-\frac12$ in the first. Then $\theta_1=\pm\frac{2\pi}3$ and $\theta_2=-2\theta_1\equiv\pm\frac{2\pi}3$, the points $\pm$K. The grid shows the true gap, $0.2000$ Ha $=5.442$ eV, exactly when $3\mid N$.

Otherwise $N=3n\pm1$ and $N\mathbf K=n(\mathbf b_1+\mathbf b_2)\pm\mathbf K$. As $\pm\mathbf K$ lies in the first zone, no vector of $\Lambda^*$ is closer to $N\mathbf K$ than $n(\mathbf b_1+\mathbf b_2)$. Dividing by $N$, a nearest grid point is $(n,n)/N$, at distance $|\mathbf K|/N=4\pi/3aN$. There $\theta_1=\theta_2=\theta=2\pi n/N$, and taking out $e^{i\theta}$ from $1+e^{i\theta}+e^{2i\theta}$ gives $|F|=|1+2\cos\theta|$. Since $n/N=\frac13\mp\frac1{3N}$, $\theta=\frac{2\pi}3\mp\eta$ with $\eta=2\pi/3N$, and $2\cos\theta=-\cos\eta\pm\sqrt3\sin\eta$. Therefore
$$|F|=\sqrt3\sin\eta\pm(1-\cos\eta)=\frac{2\pi}{\sqrt3N}\pm\frac{\eta^2}2+O(N^{-3}).$$
The sign shows in the output (where $|F|$ is printed as |f|): $0.03649$ against the leading $0.03628$ for $N=100$, and $0.03570$ against $0.03592$ for $N=101$.

The gap at this point is an upper bound on the grid minimum; the program asserts equality, by diagonalization over the whole grid, for $N\le36$. For $N=10$, $|F|=0.3820$ and the gap is $0.2\sqrt{1+0.3820^2}=0.2141$ Ha $=5.826$ eV, about 7% above the true gap, although the coarser $N=9$ grid is exact. For $N=4$, $\theta=\pi/2$ gives $|F|=1$, which ties with M, where $|1-1-1|=1$; both give $0.2\sqrt2=0.2828$ Ha.

## Part (g)

An fcc $s$ band is $E=-t_1\sum_{12}e^{i\mathbf k\cdot\mathbf R}-t_2\sum_{6}e^{i\mathbf k\cdot\mathbf R}$, summed over first and second neighbours, with $0<2t_2<t_1$. Locate its maximum, state which grids find it, and compute the slope at K along Σ for $a=8$ bohr, $t_1=0.1$ Ha, $t_2=0.01$ Ha.

**Answer.** Let $c_i=\cos(k_ia/2)=\cos\pi\kappa_i$. The four neighbours $\frac a2(\pm1,\pm1,0)$ sum to $4c_xc_y$, and the pair $a(\pm1,0,0)$ to $2\cos k_xa=4c_x^2-2$. With $P=c_xc_y+c_yc_z+c_zc_x$ and $2P=(\sum c)^2-\sum c^2$,
$$E=-4t_1P-4t_2\sum c^2+6t_2=-2t_1\Big(\sum c\Big)^2+(2t_1-4t_2)\sum c^2+6t_2 .$$
Suppose two of the $c_i$ lie strictly inside $(-1,1)$. The move $c_i\to c_i+s$, $c_j\to c_j-s$ keeps $\sum c$ and changes $\sum c^2$ by $2s(c_i-c_j)+2s^2$, which is positive for a suitable sign of small $s$. As $2t_1-4t_2>0$, $E$ rises, so at the maximum at least two $c_i$ equal $\pm1$. Symmetry under permutations and under $c\to-c$ leaves two cases. For $(1,1,c)$, $E=-4t_1(1+2c)-2t_2-4t_2c^2$ has derivative $-8t_1-8t_2c<0$ and is largest at $c=-1$, where it equals $4t_1-6t_2$, the value at X. For $(1,-1,c)$, $P=-1$ and $E=4t_1-2t_2-4t_2c^2$, largest at $c=0$. The second value is higher. It needs $\boldsymbol\kappa$ made of a half-odd, an odd and an even number, which an all-even vector reduces to a permutation of $(\pm\frac12,1,0)$, the star of W. In this model the grid finds the top, $0.4-0.02=0.38$ Ha $=10.340$ eV, exactly when $4\mid N$; X gives $0.4-0.06=0.34$ Ha.

For $N=2,6,10,\dots$ the point $\boldsymbol\kappa=(\frac12-\frac1N,1,0)$ has all-even $N\boldsymbol\kappa$ and $c_x=\sin(\pi/N)$, so the shortfall below the top is at most $4t_2\sin^2(\pi/N)$. The printed shortfalls $0.04000$, $0.01000$, $0.00382$ Ha equal this bound in these three cases. An odd grid has no point on a line $(\kappa_x,\text{odd},\text{even})$, because $N\kappa_y$ would be odd and $N\kappa_z$ even. Near W put $c=(x,-1+y,1-z)$, with $y,z$ quadratic in the displacement off the line. Then $P\approx-1+y+z$ and $\sum c^2\approx2+x^2-2y-2z$ to second order in the displacement, so $E\approx4t_1-2t_2-4t_2x^2-(4t_1-8t_2)(y+z)$. With $x\approx-aq_x/2$ and $y\approx\frac12(aq_y/2)^2$, the coefficients of $(aq/2)^2$ are $4t_2=0.04$ Ha along the line and $2t_1-4t_2=0.16$ Ha across it. At this order leaving the line costs four times as much as moving the same distance along it. For $N=11$ the grid point $\boldsymbol\kappa=(6,10,0)/11$ is displaced from W by $(\frac1{22},-\frac1{11},0)$, and with $aq_i/2=\pi\,\delta\kappa_i$ the estimate is $0.04(\pi/22)^2+0.16(\pi/11)^2=0.0139$ Ha. The neglected third-order term $-4t_1x(y-z)$ raises $E$ there by about $0.0023$ Ha, and the exact energy at this point, $0.36847$ Ha, equals the printed grid top, a shortfall of $0.01153$ Ha against $0.00382$ Ha at $N=10$.

On Σ, $\mathbf k=s(1,1,0)/\sqrt2$ and $c=(\cos\theta,\cos\theta,1)$ with $\theta=sa/2\sqrt2$, so $E=-4t_1(\cos^2\theta+2\cos\theta)-8t_2\cos^2\theta+2t_2$ and
$$\frac{dE}{ds}=\frac{a}{2\sqrt2}\,8\left[t_1\sin\theta\,(1+\cos\theta)+t_2\sin2\theta\right].$$
At K, $\theta=3\pi/4$, $\sin\theta=-\cos\theta=1/\sqrt2$ and $\sin2\theta=-1$. The prefactor is $16\sqrt2$ bohr, and the slope is $16\sqrt2\,[0.1(\frac1{\sqrt2}-\frac12)-0.01]=1.6-0.96\sqrt2=0.2424$ Ha bohr, in agreement with the finite-difference test, which also finds zero gradient at X, L and W. The energy at K is $0.4\sqrt2-0.22=0.3457$ Ha. A grid with $8\mid N$ returns this value, and for these hoppings it marks no extremum. The slope at K is proportional to $t_1(\frac1{\sqrt2}-\frac12)-t_2$, so it vanishes only at the accidental ratio $t_2/t_1=0.2071$, which symmetry does not enforce.

## Numbers as computed

```
hexagonal a = 5.0 bohr, c = 8.0 bohr; fcc a = 8.0 bohr
point group orders: fcc 48, hexagonal 24
hex M: f=(1/2,0,0) m=2 |k|=0.7255/bohr little=8 star=3 inv.dim=0
hex K: f=(1/3,1/3,0) m=3 |k|=0.8378/bohr little=12 star=2 inv.dim=0
fcc X: f=(1/2,0,1/2) m=2 |k|=0.7854/bohr little=16 star=3 inv.dim=0
fcc L: f=(1/2,1/2,1/2) m=2 |k|=0.6802/bohr little=12 star=4 inv.dim=0
fcc W: f=(1/2,1/4,3/4) m=4 |k|=0.8781/bohr little=8 star=6 inv.dim=0
fcc K: f=(3/8,3/8,3/4) m=8 |k|=0.8330/bohr little=4 star=12 inv.dim=1
fcc U: f=(5/8,1/4,5/8) m=8 |k|=0.8330/bohr little=4 star=12 inv.dim=1
fcc generic Sigma point: little=4 inv.dim=1
hex M found for N<=24: [2, 4, 6, 8, 10, 12, 14, 16, 18, 20, 22, 24]
hex K found for N<=24: [3, 6, 9, 12, 15, 18, 21, 24]
fcc X found for N<=24: [2, 4, 6, 8, 10, 12, 14, 16, 18, 20, 22, 24]
fcc L found for N<=24: [2, 4, 6, 8, 10, 12, 14, 16, 18, 20, 22, 24]
fcc W found for N<=24: [4, 8, 12, 16, 20, 24]
fcc K found for N<=24: [8, 16, 24]
fcc U found for N<=24: [8, 16, 24]
cubic-cell grid, smallest N holding each point: {'X': 1, 'L': 2, 'W': 2, 'K': 4, 'U': 4}
original MP, N<=16: any fcc point [], hex M [], hex K [3, 9, 15]
honeycomb: delta = 0.1 Ha, t = 0.1 Ha
gap at K = 0.20000 Ha = 5.442 eV; gap at M = 0.28284 Ha
hex N=3: dist to K 0.0000/bohr |f|=0.0000 gap 0.20000 Ha = 5.442 eV
hex N=4: dist to K 0.2094/bohr |f|=1.0000 gap 0.28284 Ha = 7.697 eV
hex N=5: dist to K 0.1676/bohr |f|=0.6180 gap 0.23511 Ha = 6.398 eV
hex N=6: dist to K 0.0000/bohr |f|=0.0000 gap 0.20000 Ha = 5.442 eV
hex N=7: dist to K 0.1197/bohr |f|=0.5550 gap 0.22873 Ha = 6.224 eV
hex N=8: dist to K 0.1047/bohr |f|=0.4142 gap 0.21648 Ha = 5.891 eV
hex N=9: dist to K 0.0000/bohr |f|=0.0000 gap 0.20000 Ha = 5.442 eV
hex N=10: dist to K 0.0838/bohr |f|=0.3820 gap 0.21409 Ha = 5.826 eV
hex N=11: dist to K 0.0762/bohr |f|=0.3097 gap 0.20937 Ha = 5.697 eV
hex N=12: dist to K 0.0000/bohr |f|=0.0000 gap 0.20000 Ha = 5.442 eV
hex N=100: |f|min=0.03649, 2pi/(sqrt3 N)=0.03628
hex N=101: |f|min=0.03570, 2pi/(sqrt3 N)=0.03592
fcc band: t1 = 0.1 Ha, t2 = 0.01 Ha
E (Ha): X 0.34000, L 0.06000, W 0.38000, K 0.34569, U 0.34569
optimized band top = 0.38000 Ha = 10.340 eV
slope at K along (1,1,0) = 0.24235 Ha bohr
fcc N=2: grid top 0.34000 Ha, shortfall 0.04000 Ha = 1.088 eV
fcc N=3: grid top 0.30000 Ha, shortfall 0.08000 Ha = 2.177 eV
fcc N=4: grid top 0.38000 Ha, shortfall 0.00000 Ha = 0.000 eV
fcc N=5: grid top 0.35305 Ha, shortfall 0.02695 Ha = 0.733 eV
fcc N=6: grid top 0.37000 Ha, shortfall 0.01000 Ha = 0.272 eV
fcc N=7: grid top 0.35475 Ha, shortfall 0.02525 Ha = 0.687 eV
fcc N=8: grid top 0.38000 Ha, shortfall 0.00000 Ha = 0.000 eV
fcc N=9: grid top 0.36262 Ha, shortfall 0.01738 Ha = 0.473 eV
fcc N=10: grid top 0.37618 Ha, shortfall 0.00382 Ha = 0.104 eV
fcc N=11: grid top 0.36847 Ha, shortfall 0.01153 Ha = 0.314 eV
fcc N=12: grid top 0.38000 Ha, shortfall 0.00000 Ha = 0.000 eV
```
